# The best long-range delay when the proton coherence relaxes: a numerical check

```python
"""
Result under test: the antiphase amplitude sin(pi J D) exp(-D/T2) is largest
at the delay D_opt = arctan(pi J T2) / (pi J).

Symbols: J  = coupling between proton I and heteronucleus S (Hz)
         T2 = transverse relaxation time of the proton (s)
         D  = delay during which antiphase coherence 2 Iy Sz grows (s)
The independent side propagates the two-spin density operator with a
Liouvillian (coupling plus pure dephasing of I) and searches for the maximum.
"""
import numpy as np
from scipy.linalg import expm
from scipy.optimize import brentq, minimize_scalar

# Two-spin operators
half_x = np.array([[0, 1], [1, 0]], dtype=complex) / 2
half_y = np.array([[0, -1j], [1j, 0]], dtype=complex) / 2
half_z = np.array([[1, 0], [0, -1]], dtype=complex) / 2
one2 = np.eye(2)
one4 = np.eye(4)
Ix, Iy, Iz = (np.kron(op, one2) for op in (half_x, half_y, half_z))
Sz = np.kron(one2, half_z)
anti_y = 2 * Iy @ Sz
anti_x = 2 * Ix @ Sz


def liouvillian(J, T2, offset_hz=0.0):
    """Generator acting on the row-stacked density operator."""
    H = 2 * np.pi * (J * Iz @ Sz + offset_hz * Iz)
    commutator = np.kron(H, one4) - np.kron(one4, H.T)
    flip = 2 * Iz
    dephasing = (np.kron(flip, flip.T) - np.eye(16)) / (2 * T2)
    return -1j * commutator + dephasing


def coefficient(rho_vector, operator):
    rho = rho_vector.reshape(4, 4)
    return (np.trace(rho @ operator) / np.trace(operator @ operator)).real


def spin_signal(D, J, T2):
    """Antiphase coefficient from the density operator, starting from Ix."""
    return coefficient(expm(liouvillian(J, T2) * D) @ Ix.reshape(-1), anti_y)


def refine(J, T2, low, high):
    """Delay of the largest |signal| between two delays."""
    found = minimize_scalar(lambda D: -abs(spin_signal(D, J, T2)),
                            bounds=(low, high), method="bounded",
                            options={"xatol": 1e-9})
    return found.x


def numerical_optimum(J, T2):
    """Global search over three lobes of the signal, then refinement."""
    count = 600
    step = 3 / J / count
    propagator = expm(liouvillian(J, T2) * step)
    rho = Ix.reshape(-1)
    sizes = [0.0]
    for _ in range(count):
        rho = propagator @ rho
        sizes.append(abs(coefficient(rho, anti_y)))
    best = int(np.argmax(sizes))
    return refine(J, T2, max(best - 1, 0) * step, (best + 1) * step)


# Derived formulas
def amplitude(D, J, T2):
    return np.sin(np.pi * J * D) * np.exp(-D / T2)


def best_delay(J, T2):
    return np.arctan(np.pi * J * T2) / (np.pi * J)


def best_height(J, T2):
    x = np.pi * J * T2
    return x / np.sqrt(1 + x**2) * np.exp(-np.arctan(x) / x)


J, T2 = 5.0, 0.100
cases = [(J, T2), (1.0, 0.05), (8.0, 1.0), (3.0, 0.2), (10.0, 0.03)]

# Amplitude, optimum and height against the spin dynamics
largest_delay_error = 0.0
for Jc, Tc in cases:
    for D in (0.01, 0.06, 0.17, 0.31):
        assert abs(spin_signal(D, Jc, Tc) - amplitude(D, Jc, Tc)) < 1e-10
        rho = expm(liouvillian(Jc, Tc) * D) @ Ix.reshape(-1)
        in_phase = np.cos(np.pi * Jc * D) * np.exp(-D / Tc)
        assert abs(coefficient(rho, Ix) - in_phase) < 1e-10
    D_num = numerical_optimum(Jc, Tc)
    error = abs(D_num - best_delay(Jc, Tc))
    largest_delay_error = max(largest_delay_error, error)
    assert error < 1e-5 * D_num  # flat maximum limits the search precision
    assert abs(spin_signal(D_num, Jc, Tc) - best_height(Jc, Tc)) < 1e-9
    assert D_num < min(1 / (2 * Jc), Tc)

# A proton offset leaves the antiphase magnitude unchanged
for offset in (37.0, 410.0):
    rho = expm(liouvillian(J, T2, offset) * 0.05) @ Ix.reshape(-1)
    size = np.hypot(coefficient(rho, anti_x), coefficient(rho, anti_y))
    assert abs(size - spin_signal(0.05, J, T2)) < 1e-10

# Curvature at the optimum by finite differences of the spin dynamics
D_opt = best_delay(J, T2)
h = 1e-3
curvature = (spin_signal(D_opt + h, J, T2) - 2 * spin_signal(D_opt, J, T2)
             + spin_signal(D_opt - h, J, T2)) / h**2
predicted = -((np.pi * J)**2 + 1 / T2**2) * best_height(J, T2)
assert curvature < 0 and abs(curvature / predicted - 1) < 1e-3

# The next extremum lies 1/J later and is weaker by exp(-1/(J T2))
D_next = refine(J, T2, 1 / J, 2 / J)
ratio_next = abs(spin_signal(D_next, J, T2)) / spin_signal(D_opt, J, T2)
assert abs(D_next - D_opt - 1 / J) < 1e-5
assert abs(ratio_next - np.exp(-1 / (J * T2))) < 1e-8

# Limits of slow and fast relaxation
T_slow, T_fast = 4.0, 0.002
slow_limit = 1 / (2 * J) - 1 / (np.pi**2 * J**2 * T_slow)
assert abs(numerical_optimum(J, T_slow) - slow_limit) < 1e-6
fast_limit = T_fast * (1 - (np.pi * J * T_fast)**2 / 3)
assert abs(numerical_optimum(J, T_fast) / fast_limit - 1) < 1e-5

# Worked example
D_naive = 1 / (2 * J)
f_opt = amplitude(D_opt, J, T2)
f_naive = amplitude(D_naive, J, T2)
angle = np.pi * J * D_opt


def above_95(D):
    return amplitude(D, J, T2) - 0.95 * f_opt


low95 = brentq(above_95, 0, D_opt)
high95 = brentq(above_95, D_opt, 1 / J)
assert low95 < D_opt < high95
D_round = round(D_opt, 4)
growth = np.pi * J / np.tan(np.pi * J * D_round)
assert abs(growth * T2 - 1) < 0.01  # delay rounded to 0.1 ms

print(f"Coupling J = {J:.1f} Hz")
print(f"Relaxation time T2 = {T2*1e3:.0f} ms")
print(f"pi J = {np.pi*J:.3f} rad/s")
print(f"Loss rate 1/T2 = {1/T2:.2f} s^-1")
print(f"pi J T2 = {np.pi*J*T2:.4f} (no unit)")
print(f"Optimum angle pi J D_opt = {angle:.4f} rad")
print(f"Optimum angle in degrees = {np.degrees(angle):.2f} deg")
print(f"Best delay D_opt (formula) = {D_opt*1e3:.2f} ms")
print(f"Best delay (spin dynamics) = {numerical_optimum(J, T2)*1e3:.2f} ms")
print(f"Sine factor at D_opt = {np.sin(angle):.4f}")
print(f"Decay factor at D_opt = {np.exp(-D_opt/T2):.4f}")
print(f"Amplitude at D_opt = {f_opt:.4f}")
print(f"Relaxation-free delay 1/(2J) = {D_naive*1e3:.1f} ms")
print(f"Amplitude at 1/(2J) = {f_naive:.4f}")
print(f"Amplitude ratio, D_opt to 1/(2J) = {f_opt/f_naive:.3f}")
print(f"Rounded delay for rate check = {D_round*1e3:.1f} ms")
print(f"Growth rate pi J cot(pi J D) there = {growth:.2f} s^-1")
print(f"Second derivative at D_opt (numerical) = {curvature:.1f} s^-2")
print(f"Next extremum at = {D_next*1e3:.1f} ms")
print(f"Its magnitude relative to the maximum = {ratio_next:.4f}")
print(f"Shortest delay keeping 95% of maximum = {low95*1e3:.1f} ms")
print(f"Longest delay keeping 95% of maximum = {high95*1e3:.1f} ms")
for T in (0.03, 0.05, 0.2, 0.5, 1.0):
    print(f"J = {J:.0f} Hz, T2 = {T*1e3:.0f} ms: D_opt = "
          f"{best_delay(J, T)*1e3:.1f} ms, amplitude = {best_height(J, T):.3f}")
print(f"Largest formula-search delay difference = "
      f"{largest_delay_error*1e3:.1e} ms")
print("ALL CHECKS PASSED")
```

Running it gives:

```
Coupling J = 5.0 Hz
Relaxation time T2 = 100 ms
pi J = 15.708 rad/s
Loss rate 1/T2 = 10.00 s^-1
pi J T2 = 1.5708 (no unit)
Optimum angle pi J D_opt = 1.0039 rad
Optimum angle in degrees = 57.52 deg
Best delay D_opt (formula) = 63.91 ms
Best delay (spin dynamics) = 63.91 ms
Sine factor at D_opt = 0.8436
Decay factor at D_opt = 0.5278
Amplitude at D_opt = 0.4452
Relaxation-free delay 1/(2J) = 100.0 ms
Amplitude at 1/(2J) = 0.3679
Amplitude ratio, D_opt to 1/(2J) = 1.210
Rounded delay for rate check = 63.9 ms
Growth rate pi J cot(pi J D) there = 10.00 s^-1
Second derivative at D_opt (numerical) = -154.4 s^-2
Next extremum at = 263.9 ms
Its magnitude relative to the maximum = 0.1353
Shortest delay keeping 95% of maximum = 47.8 ms
Longest delay keeping 95% of maximum = 82.0 ms
J = 5 Hz, T2 = 30 ms: D_opt = 28.0 ms, amplitude = 0.167
J = 5 Hz, T2 = 50 ms: D_opt = 42.4 ms, amplitude = 0.265
J = 5 Hz, T2 = 200 ms: D_opt = 80.4 ms, amplitude = 0.638
J = 5 Hz, T2 = 500 ms: D_opt = 91.9 ms, amplitude = 0.825
J = 5 Hz, T2 = 1000 ms: D_opt = 96.0 ms, amplitude = 0.907
Largest formula-search delay difference = 3.7e-07 ms
ALL CHECKS PASSED
```
